## Polar charge at a GdTiO₃/SrTiO₃(001) interface

**Problem.** GdTiO₃ (side 1) meets SrTiO₃ (side 2) in the plane order

… TiO₂, GdO, TiO₂, GdO | TiO₂, SrO, TiO₂, SrO …

The in-plane lattice constant is that of SrTiO₃, $a$ = 3.905 Å (room temperature, compiled by Zhang 2017). In an assumed model:

- both crystals are insulators with centrosymmetric five-atom cells;
- the interface repeats with area $A=a^2$;
- each crystal can be deformed to its ionic limit (Gd³⁺Ti³⁺O²⁻₃, Sr²⁺Ti⁴⁺O²⁻₃) with gap and inversion symmetry kept.

Find (a) the bound charge density $\sigma$ if the interface is insulating, and (b) the density of added electrons that cancels it when the first TiO₂ plane after the bar holds Ti⁴⁺.

**Conventions.** $e>0$; $\mathbf n$ points from 1 to 2; $P$ is the component of formal polarisation along $\mathbf n$ at zero macroscopic field. Charge induced by such a field is not counted in $\sigma$. Each spin state is counted separately.

### Step 1: The interface formula

Represent the electrons by charges $-e$ at their Wannier centres. Group ions and electrons into neutral bulk cells of height $c$ and normal dipole $p$, so $P=p/(Ac)$. On average, a stack of such cells carries charge density $+P$ on its end facing $\mathbf n$ and $-P$ on the other.

*Predict: what can be left over at the junction?*

Whole ions and, since the interface is insulating, whole electrons: a charge $me$ per area $A$, with $m$ an integer. Hence

$$\sigma=P_1-P_2+\frac{me}{A}.$$

Regrouping a cell by moving one charge $e$ through $c$ changes $P$ by $ec/(Ac)=e/A$, so $P$ itself is defined modulo $e/A$.

### Step 2: Symmetry

*Predict: which values of $P$ survive inversion?*

Inversion turns $P$ into $-P$, and the two must agree modulo $e/A$. Thus $2P=ke/A$ with integer $k$, which leaves two classes: $0$ and $e/(2a^2)$. A continuous change of covalency that keeps gap and inversion cannot jump between them, so the ionic limit decides.

- **SrTiO₃:** the planes SrO and TiO₂ are neutral, so $P_2=0$.
- **GdTiO₃:** TiO₂ carries $-e$ and GdO carries $+e$ per area $A$, a distance $c/2$ further along $\mathbf n$. So
$$P_1=\frac{e}{Ac}\,\frac{c}{2}=\frac{e}{2a^2}.$$

The height $c$ cancels.

### Step 3: Numbers

*Predict: can $\sigma$ vanish?*

No: $\sigma=(m+\tfrac12)\,e/a^2$. Its smallest magnitude is

$$|\sigma|=\frac{e}{2a^2}.$$

With $a^2$ = 0.1525 nm² and $e$ = 1.602 × 10⁻¹⁹ C, this is 0.525 C/m².

**(a)** $\sigma$ belongs to the set $(m+\tfrac12)e/a^2$. Two members are:

| First TiO₂ plane after the bar | $m$ | $\sigma$ (C/m²) |
|---|---|---|
| Ti⁴⁺, neutral | 0 | 0.525 |
| Ti³⁺, one extra electron per cell | −1 | −0.525 |

**(b)** For Ti⁴⁺, cancellation needs

$$n=\frac{\sigma}{e}=\frac{1}{2a^2},$$

which is 3.28 × 10¹⁴ cm⁻², or half an electron per interface cell.

*Last prediction: can the neutral interface be insulating with this periodicity?*

No. An insulating one holds a whole number of electrons per cell, and zero is not in the set found in (a).